\section*{Silanol Charging with the Grahame Equation Solved by Bracketed Root Finding}

\section{An iteration that does not settle}

A silica-like surface in water becomes negative because its silanol groups release protons. The negative potential then attracts protons back and suppresses further release. Charge and potential therefore have to be found together. The obvious procedure is to guess the potential, compute the charge, compute a new potential from that charge, and repeat.

Take a surface with 5 silanol sites per $\mathrm{nm^2}$ and $\mathrm{p}K=7$, at pH 8 in 10 mmol/L of a 1:1 salt. Starting from zero potential, 90.9\% of the sites dissociate, giving a charge of $-728\ \mathrm{mC/m^2}$. The equations derived below convert this charge into a surface potential of $-38.0$ in units of $kT/e$, almost one volt. At that potential the dissociated fraction is about $3\times10^{-16}$, so the next charge is practically zero and the next potential is zero again. The procedure alternates between a nearly fully charged surface and an uncharged one. Starting it close to the solution does not help: displaced by only $10^{-3}$, it ends in the same alternation.

The equations themselves are harmless. They have one solution, which lies in an interval that can be written down beforehand.

\section{Three relations for one surface}

Let $\psi_0$ be the potential at the plane of the silanol groups and $\psi_d$ the potential where the diffuse ion cloud begins, both relative to the bulk solution. Write $V=kT/e$, $y_0=\psi_0/V$ and $y_d=\psi_d/V$. At 298.15 K, $V=25.6926$ mV.

\subsection{Dissociation}

The reaction is $\mathrm{SiOH}\rightleftharpoons\mathrm{SiO^-}+\mathrm{H^+}$. Let $\theta$ be the dissociated fraction of the $\Gamma$ sites per unit area. Mass action uses the proton activity at the surface. A proton has the same electrochemical potential there as in the bulk, so with ideal activities its surface activity is $10^{-\mathrm{pH}}e^{-y_0}$. Hence
\begin{equation}
10^{-\mathrm{p}K}=\frac{\theta}{1-\theta}\,10^{-\mathrm{pH}}e^{-y_0}
\quad\Longrightarrow\quad
\frac{\theta}{1-\theta}=10^{\mathrm{pH}-\mathrm{p}K}e^{y_0}.
\label{mass}
\end{equation}
A negative $y_0$ lowers $\theta$, as it should. Each dissociated site carries $-e$, so $\sigma=-e\Gamma\theta$. A second protonation to $\mathrm{SiOH_2^+}$ is left out, and the model therefore has no positive charge and no isoelectric point.

\subsection{The diffuse layer}

Let $n$ be the bulk number density of each ion sign and $\varepsilon$ the permittivity of the solution. In mean field, with point ions, the charge density is $en(e^{-y}-e^{y})=-2en\sinh y$. Poisson's equation becomes
\begin{equation}
y''=\kappa^2\sinh y,\qquad \kappa^2=\frac{2e^2n}{\varepsilon kT},
\end{equation}
where primes denote derivatives with respect to the distance $x$ into the solution. Multiply by $2y'$ and integrate from the bulk, where $y=y'=0$:
\begin{equation}
(y')^2=2\kappa^2(\cosh y-1)=4\kappa^2\sinh^2(y/2).
\end{equation}
The potential decays towards zero, so $y'$ has the sign opposite to $y$, and $y'=-2\kappa\sinh(y/2)$. With no field inside the solid and no ions between the surface and the diffuse layer, Gauss's law gives $\sigma=-\varepsilon V y'$ at the start of the diffuse layer. This is the Grahame equation,
\begin{equation}
\sigma=S\sinh(y_d/2),\qquad S=2\varepsilon\kappa V=\sqrt{8\varepsilon kT n}.
\label{grahame}
\end{equation}
The last form follows from $4\varepsilon^2\kappa^2V^2=4\varepsilon^2(kT/e)^2\,2e^2n/(\varepsilon kT)=8\varepsilon kTn$.

\subsection{The Stern layer}

The ion-free gap acts as a capacitor of capacitance $C$ per area:
\begin{equation}
\psi_0-\psi_d=\sigma/C,\qquad y_0=y_d+\frac{\sigma}{CV}.
\label{stern}
\end{equation}
For negative $\sigma$ the surface is more negative than the edge of the diffuse layer. Letting $C\to\infty$ removes the Stern drop.

\section{The example by hand}

Choose $C=1\ \mathrm{F/m^2}$ and relative permittivity 78. These are round model parameters, not a fit to a particular silica. The full site charge is $e\Gamma=801.088\ \mathrm{mC/m^2}$, and $S=11.7037\ \mathrm{mC/m^2}$. Since $CV=25.6926\ \mathrm{mC/m^2}$, every quantity below can be found with a pocket calculator.

Take $y_d$ as the only unknown. The Grahame equation gives one charge, dissociation gives another, and their mismatch is
\begin{equation}
F(y_d)=S\sinh(y_d/2)+e\Gamma\,\theta\bigl(y_0(y_d)\bigr),
\quad
y_0(y_d)=y_d+\frac{S}{CV}\sinh(y_d/2).
\label{F}
\end{equation}
A solution is a zero of $F$. At $y_d=0$ the first term vanishes and $F=0.90909\times801.088=728.26\ \mathrm{mC/m^2}$, which is positive.

For a negative value of $F$, choose the negative $y_d$ at which the Grahame charge has this same magnitude, which is the largest the site charge can reach when the surface potential is not positive:
\begin{equation}
y_L=-2\,\mathrm{arsinh}\frac{728.26}{11.7037}=-9.648.
\end{equation}
There the site charge is suppressed almost completely, and $F=-728.26\ \mathrm{mC/m^2}$. A zero lies between.

Try the midpoint, $y_d=-4.82397$. The arithmetic is
\begin{align}
S\sinh(y_d/2)&=-11.7037\times5.5332=-64.76\ \mathrm{mC/m^2},\\
y_0&=-4.824-64.76/25.6926=-7.344,\\
\theta/(1-\theta)&=10\,e^{-7.344}=0.00646,\qquad \theta=0.00642,\\
F&=-64.76+801.088\times0.00642=-59.62\ \mathrm{mC/m^2}.
\end{align}
The value is negative, so the zero lies to the right, in $(-4.824,0)$. Each further midpoint replaces the end at which $F$ has the same sign:
\begin{center}
\begin{tabular}{ccc}
midpoint $y_d$ & $F$ ($\mathrm{mC/m^2}$) & remaining interval\\
$-2.412$ & $+230.23$ & $(-4.824,-2.412)$\\
$-3.618$ & $+17.20$ & $(-4.824,-3.618)$\\
$-4.221$ & $-29.54$ & $(-4.221,-3.618)$\\
$-3.919$ & $-9.37$ & $(-3.919,-3.618)$
\end{tabular}
\end{center}
Continuing gives $y_d=-3.8029$ and $y_0=-5.2939$, that is,
\begin{equation}
\sigma=-38.3\ \mathrm{mC/m^2},\quad \psi_d=-97.7\ \mathrm{mV},\quad \psi_0=-136.0\ \mathrm{mV}.
\end{equation}
Mass action confirms the result: $10e^{-5.2939}=0.0502$ gives $\theta=0.0478$, and $0.0478\times801.088=38.3$. Only about one site in twenty is dissociated, although without the potential it would be nine in ten.

\section{Why the bracket works in general}

\subsection{One solution}

From \eqref{mass}, $d\theta/dy_0=\theta(1-\theta)$. The chain rule applied to \eqref{F} gives
\begin{equation}
F'(y_d)=\frac S2\cosh\frac{y_d}{2}
+e\Gamma\theta(1-\theta)\left[1+\frac{S}{2CV}\cosh\frac{y_d}{2}\right].
\end{equation}
Every term is positive and $\cosh\ge1$, so $F'>S/2>0$. A strictly increasing function has at most one zero.

For existence, let $\theta_*=1/(1+10^{\mathrm{p}K-\mathrm{pH}})$ be the dissociated fraction at zero potential. Then $F(0)=e\Gamma\theta_*>0$. Define
\begin{equation}
y_L=-2\,\mathrm{arsinh}\frac{e\Gamma\theta_*}{S}.
\label{bracket}
\end{equation}
There the Grahame term is $-e\Gamma\theta_*$, while $y_0(y_L)<0$ makes the site fraction smaller than $\theta_*$. Hence $F(y_L)<0$. Since $F$ is continuous, it has exactly one zero, and that zero lies in $(y_L,0)$. The argument holds for any finite pH and p$K$ and any positive $\Gamma$, $C$ and ionic strength.

\subsection{The algorithm and its error}

\begin{enumerate}
\item From pH and added salt, compute the ionic strength, then $S$, $\theta_*$ and $y_L$.
\item Set the interval to $(y_L,0)$.
\item Evaluate $F$ at the midpoint. If $F>0$, move the right end there; otherwise move the left end.
\item Stop when the interval is no wider than a chosen $\delta$. Take its midpoint as $y_d$.
\item Obtain $\sigma$ from \eqref{grahame} and $y_0$ from \eqref{stern}.
\end{enumerate}

Each step halves the width, so the number of steps is the smallest integer $N$ with $|y_L|/2^N\le\delta$. For the example and $\delta=10^{-10}$, $\log_2(9.648\times10^{10})=36.5$, hence $N=37$. The tolerance must stay above the rounding error of the arithmetic.

A single value of $F$ also bounds the error. If $y_*$ is the root, the mean value theorem and $F'>S/2$ give
\begin{equation}
|y-y_*|\le \frac{2|F(y)|}{S}.
\end{equation}
At the fifth midpoint the bound is $2\times9.374/11.704=1.60$, while the actual error is $0.117$. The bound is loose here because the dissociation term and the hyperbolic cosine make $F$ much steeper than $S/2$.

Faster bracketed methods, such as Brent's, can use the same interval.

\subsection{Why direct iteration fails}

The procedure of the first section is $y_0\mapsto g(y_0)$, with $q=e\Gamma\theta(y_0)$ and
\begin{equation}
g=-2\,\mathrm{arsinh}(q/S)-q/(CV).
\end{equation}
Here $dq/dy_0=q(1-\theta)$, and the derivative of $2\,\mathrm{arsinh}(q/S)$ with respect to $q$ is $2/\sqrt{S^2+q^2}$. At the solution $q/S=\sinh(|y_d|/2)$, so $q/\sqrt{S^2+q^2}=\tanh(|y_d|/2)\equiv t$. Therefore
\begin{equation}
g'=-(1-\theta)\left[2t+\frac{q}{CV}\right].
\end{equation}
In the example $t=0.956$ and $q/(CV)=1.491$, giving $g'=-0.952\times3.404=-3.24$. A small error changes sign and more than triples at each pass. At pH 4 and 100 mmol/L the slope is $-0.069$, and the same iteration converges. Mixing a fraction $\omega$ of the new value with $1-\omega$ of the old changes the slope to $1-\omega(1+|g'|)$. Local stability then requires $\omega<2/(1+|g'|)$, which is 0.47 in the example. That sharp limit depends on the unknown solution. A cautious one does not: with $t=q/\sqrt{S^2+q^2}$ the slope formula holds at every $y_0$, and $t<1$, $\theta(1-\theta)\le\tfrac14$ give $|g'|<2+e\Gamma/(4CV)=9.8$. Any $\omega$ below $2/10.8=0.185$ therefore converges from any start; $\omega=0.176$ reaches the root to $10^{-8}$ in 16 passes from zero potential. What the bracket adds is a step count and an error bound known in advance, with no parameter to choose.

\section{Response to pH and salinity}

\subsection{Trends at fixed ionic strength or fixed pH}

Take the logarithm of \eqref{mass} and insert $-y_0=2\,\mathrm{arsinh}(q/S)+q/(CV)$, where now $q=|\sigma|=e\Gamma\theta$:
\begin{equation}
\ln\frac{\theta}{1-\theta}+2\,\mathrm{arsinh}\frac{q}{S}+\frac{q}{CV}
=(\mathrm{pH}-\mathrm{p}K)\ln10.
\label{log}
\end{equation}
At fixed ionic strength $I$, $S$ is fixed and the left side increases with $\theta$. Raising the pH therefore raises $\theta$, $|\sigma|$, $|\psi_d|$ and $|\psi_0|$.

At fixed pH, raising $I$ raises $S\propto\sqrt I$ and lowers the second term, so $\theta$ must grow to restore the equality. By \eqref{mass}, a larger $\theta$ at the same pH means a smaller $|y_0|$. Since $|y_d|=|y_0|-q/(CV)$ and $q$ has grown, $|y_d|$ falls too. Salt thus increases the charge and reduces both potentials.

To find the rates, differentiate \eqref{log}. The change of the left side with $\ln\theta$ is
\begin{equation}
D=\frac1{1-\theta}+2t+\frac{q}{CV},
\end{equation}
and its change with $\ln I$ is $-t$, because $d\ln S=\tfrac12 d\ln I$. Thus $D\,d\ln q-t\,d\ln I=\ln10\,d\mathrm{pH}$, or
\begin{equation}
\left.\frac{d\ln q}{d\ln I}\right|_{\mathrm{pH}}=\frac tD,\qquad
\frac{d\ln q}{d\mathrm{pH}}=\frac{\ln10+t\,m}{D},\qquad m=\frac{d\ln I}{d\mathrm{pH}}.
\label{rates}
\end{equation}
For the example $D=1.050+1.913+1.491=4.454$, so the rates are $0.956/4.454=0.215$ and $0.517$. Without a surface potential the pH rate would be $(1-\theta)\ln10$. At the same dissociated fraction, 0.048, this is 2.19, so the potential removes most of the response. At the same pH the comparison reverses: without the potential, 91\% of the sites would already be dissociated at pH 8, and the rate would be only 0.21.

\subsection{Acid and base are also electrolyte}

Let $c$ be the added salt. If strong acid sets the pH, the total cation concentration is $c+[\mathrm{H^+}]$. If strong base does, the total anion concentration is $c+[\mathrm{OH^-}]$. Electroneutrality makes either total equal to $I$, so
\begin{equation}
I=c+\max([\mathrm{H^+}],[\mathrm{OH^-}]),
\end{equation}
with p$K_w=14$ here. On the acid side $m=-\ln10\,[\mathrm{H^+}]/I\ge-\ln10$; on the basic side $m>0$. As $t<1$, the numerator $\ln10+tm$ in \eqref{rates} remains positive. The charge therefore grows with pH even when the ionic strength changes with it.

The results for three salt levels are given as $\sigma$ in $\mathrm{mC/m^2}$, followed by $\psi_d$ in mV:
\begin{center}
\begin{tabular}{cccc}
pH & 1 mmol/L & 10 mmol/L & 100 mmol/L\\
4 & $-0.58;\ -7.7$ & $-0.69;\ -3.0$ & $-0.75;\ -1.0$\\
6 & $-5.7;\ -62$ & $-10.5;\ -41$ & $-16.9;\ -23$\\
8 & $-22.3;\ -128$ & $-38.3;\ -98$ & $-59.5;\ -64$\\
10 & $-62.5;\ -178$ & $-90.1;\ -140$ & $-122.9;\ -98$
\end{tabular}
\end{center}
At pH 8, a hundredfold increase in salt multiplies the charge by 2.7 and halves $\psi_d$. Neither constant charge nor constant potential describes this surface. At pH 4 the charge moves towards the value for independent sites, $801.088/1001=0.80\ \mathrm{mC/m^2}$, as salt weakens the potential. It stays slightly below that value even at high salt, because the Stern drop $\sigma/C$ remains.

\subsection{No added salt: a charge plateau}

Set $c=0$ on the acid side. Then $S^2=S_1^2\,10^{-\mathrm{pH}}$, where $S_1$ is $S$ at 1 mol/L. Suppose $\theta\ll1$, the Stern drop is small and $|y_d|$ is large. The Grahame equation becomes $q\approx(S/2)e^{|y_d|/2}$, so $e^{y_d}\approx S^2/(4q^2)$. Mass action gives
\begin{equation}
q\approx e\Gamma\,10^{\mathrm{pH}-\mathrm{p}K}\frac{S_1^2\,10^{-\mathrm{pH}}}{4q^2}
\ \Longrightarrow\
q\approx\left(\frac{e\Gamma\,10^{-\mathrm{p}K}S_1^2}{4}\right)^{1/3}.
\end{equation}
The pH cancels: fewer protons favour dissociation, but they also mean fewer ions to screen the charge. The estimate is $0.650\ \mathrm{mC/m^2}$. The full solution gives 0.610, 0.641 and 0.644 at pH 5, 6 and 7, still rising slightly. At pH 7 the estimate is 0.9\% above the full value. The plateau is narrow: the charge is only 0.40 at pH 4, where $|y_d|$ is no longer large, and above pH 7 the added base raises $I$ together with the pH, giving 1.37 at pH 7.5 and 2.90 at pH 8. This limit also needs a bulk reservoir free of other ions.

\subsection{High pH: a maximum in the potential}

Below pH 7, raising the pH also lowers $I$, and both changes increase $|\psi_d|$. Above pH 7 they compete. From $|y_d|=2\,\mathrm{arsinh}(q/S)$,
\begin{equation}
\frac{d|y_d|}{d\mathrm{pH}}=2t\left[\frac{\ln10+tm}{D}-\frac m2\right],
\qquad m=\ln10\,\frac{[\mathrm{OH^-}]}{I}.
\end{equation}
Setting the bracket to zero gives $\ln10/m=D/2-t$, that is,
\begin{equation}
\frac{I}{[\mathrm{OH^-}]}=\frac12\left[\frac1{1-\theta}+\frac{q}{CV}\right].
\end{equation}
With rising pH the left side, $1+c/[\mathrm{OH^-}]$, does not increase, whereas the right side grows. They can cross at most once, from a rising to a falling $|\psi_d|$. The right side must reach at least 1, so no maximum occurs while few sites are dissociated and the Stern drop is negligible. Without a Stern layer a crossing needs $\theta\ge\tfrac12$; for 1 mmol/L salt this only delays the maximum, to pH 11.5 with $\theta=0.62$. Its position depends on $C$: pH 10.65 for $0.3\ \mathrm{F/m^2}$ and 11.09 for $2.9\ \mathrm{F/m^2}$.

For 1 mmol/L salt the maximum is at pH 10.86, with $\psi_d=-187$ mV. There $[\mathrm{OH^-}]=0.726$ mmol/L, and the left side is $1.726/0.726=2.38$. Grahame's equation gives $q=93\ \mathrm{mC/m^2}$ and hence $\theta=0.116$; the right side is $(1.13+3.63)/2=2.38$. By pH 12 the potential has weakened to $-168$ mV. If $I$ is kept at 1 mmol/L in the equations instead, which no real solution at pH 12 allows because $[\mathrm{OH^-}]$ alone is 10 mmol/L, the potential strengthens from $-197$ to $-216$ mV over the same pH range. The ions brought in with the base cause the reversal.

\section{What the numbers establish}

The Grahame equation can be bypassed as a test. The Poisson--Boltzmann equation does not depend explicitly on position, so one profile, integrated inward from its weak tail, passes through successive possible values of $y_d$. It is stopped where the dissociation and Stern conditions hold. In five cases between pH 4 and 11, the resulting $y_d$ and $\sigma$ differ from the root-finding values by at most $6\times10^{-12}$, relative to the latter. The numerical output records this comparison.

This agreement concerns the solution of the model, not its accuracy for a real surface. At pH 10 and 100 mmol/L, $\psi_d=-98.4$ mV implies a counterion concentration of $0.1\,e^{3.83}\approx4.6$ mol/L at the start of the diffuse layer, where ideal point ions are doubtful. The high-pH maximum lies in the same regime: for 1 mmol/L salt the edge concentration is 2.5 mol/L at pH 10.86 and 7.7 mol/L at pH 12. If the ions occupy lattice cells of 0.66 nm side, the maximum survives but moves to pH 11.0 and about $-191$ mV, and the value at pH 12 becomes $-181$ mV, so the reversal is about half as large. Counterion binding and dissolution of the solid are also absent. Finally, electrokinetic measurements yield the zeta potential at the slip plane. Equating it with $\psi_d$ assumes that slip begins where the diffuse layer does; if the slip plane lies farther out, this model gives a smaller magnitude.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature 298.15 K; relative permittivity 78.0
Sites 5.0 /nm^2; pK 7.0; pKw 14.0
Stern capacitance 1.0 F/m^2
Thermal voltage kT/e = 25.6926 mV
Full site charge e*Gamma = 801.088 mC/m^2
WORKED CASE: pH 8.0, added salt 10 mmol/L
Ionic strength = 10.0010 mmol/L
Debye length = 3.0322 nm
Grahame charge scale S = 11.7037 mC/m^2
Dissociated fraction at zero potential = 0.90909
Lower bracket y_L = -9.64794 (dimensionless)
F(y_L) = -728.2621 mC/m^2
F(0) = 728.2621 mC/m^2
Bisection 1: y_d = -4.82397, F = -59.6162 mC/m^2
Bisection 2: y_d = -2.41198, F = 230.2292 mC/m^2
Bisection 3: y_d = -3.61798, F = 17.1986 mC/m^2
Bisection 4: y_d = -4.22097, F = -29.5374 mC/m^2
Bisection 5: y_d = -3.91947, F = -9.3741 mC/m^2
Bisections to bracket width 1e-10: 37
Root y_d = -3.802903; y_0 = -5.293905 (dimensionless)
Surface charge = -38.3077 mC/m^2
Dissociated fraction = 0.047820
psi_d = -97.706 mV; psi_0 = -136.014 mV
Stern drop psi_0 - psi_d = -38.308 mV
dln|sigma|/dpH = 0.51703; dln|sigma|/dlnI = 0.21472
Direct-iteration slope = -3.2410
Direct iteration ends alternating: y_0 = -0.0000, -37.9932
Direct-iteration slope, pH 4, 100 mmol/L = -0.06932
TABLE: pH, salt mmol/L, sigma mC/m^2, psi_d mV, psi_0 mV
 4    1    -0.5808    -7.661    -8.242
 4   10    -0.6926    -3.024    -3.717
 4  100    -0.7467    -1.036    -1.783
 6    1    -5.6629   -62.226   -67.889
 6   10   -10.4872   -41.413   -51.900
 6  100   -16.8513   -22.656   -39.507
 8    1   -22.2815  -128.189  -150.471
 8   10   -38.3077   -97.706  -136.014
 8  100   -59.5398   -64.419  -123.958
10    1   -62.4841  -178.451  -240.935
10   10   -90.0959  -140.458  -230.553
10  100  -122.9417   -98.410  -221.352
No added salt, sigma in mC/m^2 at pH 5, 6, 7: -0.61045, -0.64066, -0.64381
Plateau estimate of |sigma| = 0.64974 mC/m^2
1 mmol/L salt: largest |psi_d| at pH 10.861
psi_d there = -187.377 mV; at pH 12 = -168.434 mV
Fixed I = 1 mmol/L: psi_d at that pH = -197.141 mV
Fixed I = 1 mmol/L: psi_d at pH 12 = -215.912 mV
Largest relative difference from ODE solution = 5.6e-12
\end{verbatim}
